# Neutral fraction of an amphoteric dangling bond in equilibrium: a program that tests the result

```python
# Result under test: an amphoteric dangling bond with levels E1 (0 -> 1 electron)
# and E2 (1 -> 2 electrons) at Fermi level mu and thermal energy tau = k_B T has
#   neutral fraction = 1 / (1 + r),
#   r = exp(-U / (2 tau)) * cosh((mu - mid) / tau),
# where U = E2 - E1 and mid = (E1 + E2) / 2. For E1 = 0.30 eV, E2 = 0.80 eV,
# mu = 0.56 eV and T = 300 K the neutral fraction exceeds 0.999.
# All energies are in eV, measured from the valence edge.
import numpy as np
from scipy.constants import k, e
from scipy.optimize import brentq
from scipy.linalg import expm
from scipy.special import expit

E1, E2, MU, T = 0.30, 0.80, 0.56, 300.0
TARGET = 0.999
TAU = k * T / e
U = E2 - E1
MID = 0.5 * (E1 + E2)

# Electron operators for one orbital with two spins, with fermionic signs
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
sign = np.diag([1.0, -1.0])
c_up = np.kron(lower, np.eye(2))
c_down = np.kron(sign, lower)
assert np.allclose(c_up @ c_down.T + c_down.T @ c_up, 0)
n_up, n_down = c_up.T @ c_up, c_down.T @ c_down
number = n_up + n_down


def hamiltonian(e1, e2):
    return e1 * number + (e2 - e1) * n_up @ n_down


def thermal_fractions(mu, tau, e1=E1, e2=E2):
    """Fractions with 0, 1, 2 electrons from the thermal density matrix."""
    rho = expm(-(hamiltonian(e1, e2) - mu * number) / tau)
    rho /= np.trace(rho)
    count = np.rint(np.diag(number)).astype(int)
    return np.array([np.diag(rho)[count == n].sum() for n in range(3)])


def rate_fractions(mu, tau, coefficients):
    """Steady state of capture from and emission to a Fermi reservoir."""
    # states: 0 empty, 1 spin up, 2 spin down, 3 doubly occupied
    links = [(0, 1, E1), (0, 2, E1), (1, 3, E2), (2, 3, E2)]
    rates = np.zeros((4, 4))
    for (a, b, level), c in zip(links, coefficients):
        capture = c * expit((mu - level) / tau)
        emission = c * expit((level - mu) / tau)
        rates[b, a] += capture
        rates[a, a] -= capture
        rates[a, b] += emission
        rates[b, b] -= emission
    rates[3, :] = 1.0  # replace one redundant equation by normalization
    p = np.linalg.solve(rates, np.array([0.0, 0.0, 0.0, 1.0]))
    return np.array([p[0], p[1] + p[2], p[3]])


def weights(mu, tau):
    return np.array([1.0, 2 * np.exp((mu - E1) / tau),
                     np.exp((2 * mu - E1 - E2) / tau)])


def charged_ratio(mu, tau):
    return np.exp(-U / (2 * tau)) * np.cosh((mu - MID) / tau)


# The levels are the differences of the lowest energies at each electron number
energies = np.diag(hamiltonian(E1, E2))
lowest = [energies[np.diag(number) == n].min() for n in range(3)]
assert np.allclose(np.diff(lowest), [E1, E2], atol=1e-12)

# Weights, symmetric form and bound against both independent roads
for temperature in (200.0, 300.0, 600.0):
    tau = k * temperature / e
    for mu in (0.25, 0.40, 0.56, 0.70, 0.85):
        direct = thermal_fractions(mu, tau)
        formula = weights(mu, tau) / weights(mu, tau).sum()
        assert np.allclose(direct, formula, rtol=1e-8, atol=0)
        for coefficients in ((1, 1, 1, 1), (1.0, 3.0, 0.2, 5.0)):
            steady = rate_fractions(mu, tau, coefficients)
            assert np.allclose(steady, formula, rtol=1e-6, atol=1e-14)
        ratio = (direct[0] + direct[2]) / direct[1]
        assert np.isclose(ratio, charged_ratio(mu, tau), rtol=1e-8)
        if E1 < mu < E2:
            nearest = min(mu - E1, E2 - mu)
            assert direct[0] + direct[2] < np.exp(-nearest / tau)

# The claim itself, from the density matrix
plus, neutral, minus = thermal_fractions(MU, TAU)
assert neutral > TARGET
assert plus - minus < 0

# Greatest neutral fraction lies midway between the levels
scan = np.linspace(E1, E2, 501)
charged = [thermal_fractions(m, TAU)[[0, 2]].sum() for m in scan]
assert abs(scan[int(np.argmin(charged))] - MID) < 1.1e-3
best = thermal_fractions(MID, TAU)[1]

# Window of Fermi levels with neutral fraction above the target
half = TAU * np.arccosh(np.exp(U / (2 * TAU)) * (1 - TARGET) / TARGET)
low = brentq(lambda m: thermal_fractions(m, TAU)[1] - TARGET, E1, MID)
high = brentq(lambda m: thermal_fractions(m, TAU)[1] - TARGET, MID, E2)
assert np.allclose([low, high], [MID - half, MID + half], atol=1e-8)
assert low < MU < high

# Other convention: levels are Fermi levels of equal population
shift = TAU * np.log(2)


def other_fractions(mu):
    return thermal_fractions(mu, TAU, E1 + shift, E2 - shift)


at_first, at_second = other_fractions(E1), other_fractions(E2)
assert np.isclose(at_first[0], at_first[1], rtol=1e-9)
assert np.isclose(at_second[1], at_second[2], rtol=1e-9)
other = other_fractions(MU)
other_ratio = (other[0] + other[2]) / other[1]
assert np.isclose(other_ratio, 2 * charged_ratio(MU, TAU), rtol=1e-8)
assert other[1] > TARGET
other_low = brentq(lambda m: other_fractions(m)[1] - TARGET, E1, MID)
other_high = brentq(lambda m: other_fractions(m)[1] - TARGET, MID, E2)
assert other_low < MU < other_high

d = min(MU - E1, E2 - MU)
bound = np.exp(-d / TAU)
assert 2 * bound < 1 - TARGET
w = weights(MU, TAU)
print(f"first level E1: {E1:.2f} eV")
print(f"second level E2: {E2:.2f} eV")
print(f"Fermi level mu: {MU:.2f} eV")
print(f"temperature: {T:.0f} K")
print(f"thermal energy tau: {TAU:.6f} eV")
print(f"repulsion U: {U:.2f} eV")
print(f"midpoint of levels: {MID:.2f} eV")
print(f"mu - E1: {MU - E1:.2f} eV")
print(f"E2 - mu: {E2 - MU:.2f} eV")
print(f"(mu - E1)/tau: {(MU - E1) / TAU:.4f}")
print(f"(E2 - mu)/tau: {(E2 - MU) / TAU:.4f}")
print(f"exp(-(mu - E1)/tau): {np.exp(-(MU - E1) / TAU):.3e}")
print(f"exp(-(E2 - mu)/tau): {np.exp(-(E2 - MU) / TAU):.3e}")
print(f"weight, positive: {w[0]:.3f}")
print(f"weight, neutral: {w[1]:.4e}")
print(f"weight, negative: {w[2]:.3f}")
print(f"charged-to-neutral ratio r: {charged_ratio(MU, TAU):.3e}")
print(f"positive fraction: {plus:.3e}")
print(f"negative fraction: {minus:.3e}")
print(f"charged fraction: {plus + minus:.3e}")
print(f"neutral fraction: {100 * neutral:.4f} percent")
print(f"distance d to nearer level: {d:.2f} eV")
print(f"bound exp(-d/tau) on charged fraction: {bound:.3e}")
print(f"mean charge per bond: {plus - minus:.3e} e")
print(f"greatest neutral fraction: {100 * best:.4f} percent")
print(f"half-width of 99.9 percent window: {half:.4f} eV")
print(f"99.9 percent window, lower edge: {low:.4f} eV")
print(f"99.9 percent window, upper edge: {high:.4f} eV")
print(f"other convention, level shift tau ln 2: {shift:.4f} eV")
print(f"other convention, ratio r: {other_ratio:.3e}")
print(f"other convention, bound 2 exp(-d/tau): {2 * bound:.3e}")
print(f"other convention, neutral: {100 * other[1]:.4f} percent")
print(f"other convention, window lower edge: {other_low:.4f} eV")
print(f"other convention, window upper edge: {other_high:.4f} eV")
print("verified")
```

Output:

```
first level E1: 0.30 eV
second level E2: 0.80 eV
Fermi level mu: 0.56 eV
temperature: 300 K
thermal energy tau: 0.025852 eV
repulsion U: 0.50 eV
midpoint of levels: 0.55 eV
mu - E1: 0.26 eV
E2 - mu: 0.24 eV
(mu - E1)/tau: 10.0572
(E2 - mu)/tau: 9.2836
exp(-(mu - E1)/tau): 4.287e-05
exp(-(E2 - mu)/tau): 9.293e-05
weight, positive: 1.000
weight, neutral: 4.6649e+04
weight, negative: 2.168
charged-to-neutral ratio r: 6.790e-05
positive fraction: 2.144e-05
negative fraction: 4.646e-05
charged fraction: 6.790e-05
neutral fraction: 99.9932 percent
distance d to nearer level: 0.24 eV
bound exp(-d/tau) on charged fraction: 9.293e-05
mean charge per bond: -2.503e-05 e
greatest neutral fraction: 99.9937 percent
half-width of 99.9 percent window: 0.0893 eV
99.9 percent window, lower edge: 0.4607 eV
99.9 percent window, upper edge: 0.6393 eV
other convention, level shift tau ln 2: 0.0179 eV
other convention, ratio r: 1.358e-04
other convention, bound 2 exp(-d/tau): 1.859e-04
other convention, neutral: 99.9864 percent
other convention, window lower edge: 0.4787 eV
other convention, window upper edge: 0.6213 eV
verified
```
